# Threading dislocation density after thick growth with quadratic annihilation

**Question**

I am stuck on an exercise about a relaxed, lattice-mismatched film. It starts with $10^{10}$ threading dislocations per cm². The "annihilation length" is $10^{-5}$ cm and the film is grown to 5 µm. I am to show that a quadratic reaction leaves $2\times10^8$ per cm².

I took the loss per unit thickness to be $K\rho^2$ and multiplied by the thickness. That gives a loss of $10^{-5}\times10^{20}\times5\times10^{-4}=5\times10^{11}$ cm⁻², fifty times more dislocations than there were. What is wrong? Is $K$ the distance at which two dislocations capture each other, and should there be a factor of 2 because they disappear in pairs? And how far can I trust the answer for a real film?

**Answer**

Your rate is right at the start of growth, but you kept it fixed while the density fell. The rate has to follow the density, so the law must be integrated. First, the meaning of $K$, because your factor of 2 is hidden there.

**What the annihilation length contains**

Let $\rho(h)$ be the number of threading dislocations per area of the growth surface at film thickness $h$. The law is

$$\frac{d\rho}{dh}=-K\rho^2 .$$

The left side has units cm⁻³ and $\rho^2$ has units cm⁻⁴, so $K$ is a length. It need not be the capture distance.

Assume that the threading dislocations are straight and inclined to the surface normal. As the film thickens, the point where such a line meets the surface moves sideways. Let two lines meet when their surface points come within a capture radius $r$, and let $g$ be the mean relative sideways displacement of two points per unit of thickness grown. Seen from one point, the others sweep past, and during growth $dh$ it meets those in a strip of width $2r$ and mean length $g\,dh$. If positions are uncorrelated, that is $2rg\rho\,dh$ encounters per line. Multiplying by $\rho$ lines per area counts each pair twice, so

$$\text{encounters per area}=\tfrac12\rho\,(2rg\rho\,dh)=rg\rho^2\,dh .$$

If a fraction $f$ of encounters ends in annihilation, and each annihilation removes two lines,

$$d\rho=-2f\,rg\rho^2\,dh,\qquad K=2rgf .$$

The factor of 2 for the pair is therefore already inside $K$. If a source instead defines its coefficient by the number of annihilation *events*, $K'\rho^2$ per area and thickness, then $K=2K'$. With $K'=10^{-5}$ cm the answer would be about half as large. The stated result goes with the first convention, which I use below.

For lines at 45° to the surface normal, each point moves one unit sideways per unit of thickness. If two such directions differ by an angle $\varphi$, their relative displacement is $2\sin(\varphi/2)$. For random directions the mean is

$$g=\frac1{2\pi}\int_0^{2\pi}2\sin\frac{\varphi}{2}\,d\varphi
=\frac1\pi\left[-2\cos\frac{\varphi}{2}\right]_0^{2\pi}=\frac4\pi\approx1.27 .$$

So $K=100$ nm corresponds to $r\approx39$ nm if every encounter annihilates, and to $r\approx79$ nm if half of them do.

**Integrating the law**

Take $K$ constant and let no new dislocations enter. Divide by $-\rho^2$:

$$-\frac1{\rho^2}\frac{d\rho}{dh}=K .$$

The left side is the derivative of $1/\rho$. Hence $1/\rho$ grows linearly, and integration from $0$ to $h$ with $\rho(0)=\rho_0$ gives

$$\frac1{\rho(h)}=\frac1{\rho_0}+Kh
\quad\Longrightarrow\quad
\rho(h)=\frac{\rho_0}{1+K\rho_0h}.$$

With all lengths in cm,

$$K\rho_0h=10^{-5}\times10^{10}\times5\times10^{-4}=50,$$

$$\rho=\frac{10^{10}}{1+50}\ \text{cm}^{-2}=1.96\times10^8\ \text{cm}^{-2}.$$

This is the required $2\times10^8$ cm⁻², to one figure. Direct numerical integration of the rate equation gives the same value.

The number 50 is also the factor by which your estimate exceeded the initial population. For small $K\rho_0h$ the solution expands as

$$\rho\approx\rho_0(1-K\rho_0h),$$

which is your constant-rate estimate. It requires $h\ll1/(K\rho_0)=0.1$ µm. At $h=0.1$ µm the density has already halved, to $5\times10^9$ cm⁻², and the rate has dropped to a quarter of its initial value.

**The thick-film limit**

When $K\rho_0h\gg1$, the 1 in the denominator can be dropped and $\rho_0$ cancels:

$$\rho\approx\frac1{Kh}=\frac1{10^{-5}\times5\times10^{-4}}\ \text{cm}^{-2}=2.00\times10^8\ \text{cm}^{-2}.$$

Its error relative to the full solution is

$$\frac{1/(Kh)}{\rho}-1=\frac{1+K\rho_0h}{K\rho_0h}-1=\frac1{K\rho_0h}=2\%.$$

Within the quadratic law, the film has nearly forgotten its initial density. With $K$ and $h$ fixed, a tenfold larger $\rho_0$ raises the full solution only from $1.96\times10^8$ to $2.00\times10^8$ cm⁻², and a tenfold smaller one lowers it to $1.67\times10^8$ cm⁻². The value of $K$ matters much more: with $\rho_0$ and $h$ fixed, halving $K$ gives $3.85\times10^8$ cm⁻² and doubling it gives $0.99\times10^8$ cm⁻².

Solving for the thickness shows the cost of going further:

$$h=\frac1K\left(\frac1\rho-\frac1{\rho_0}\right).$$

For $\rho=10^7$ cm⁻² this is

$$h=\frac{10^{-7}-10^{-10}}{10^{-5}}\ \text{cm}=9.99\times10^{-3}\ \text{cm},$$

or about 100 µm. Within this model, a density twenty times lower needs a film twenty times thicker, because partners become rare as the reaction proceeds.

**Is the quadratic law justified here?**

The derivation assumed uncorrelated positions. At the start the mean spacing is $\rho_0^{-1/2}=100$ nm, equal to $K$, so the lines are crowded and the assumption is doubtful. At 5 µm the spacing is about 710 nm and crowding is weak.

A direct simulation does not need the rate equation. I placed surface points at random on a periodic square of side 16 µm, moved each along its own random direction as the film grew, and removed any pair that came within 39 nm. Pairs already that close at $h=0$, about a third of all lines, were removed at once. Three runs gave a mean of $(1.92\pm0.04)\times10^8$ cm⁻² at 5 µm, where the uncertainty is the standard error. The formula gives $1.96\times10^8$ cm⁻². At 2.5 µm the simulated mean was $3.67\times10^8$ cm⁻², about 4% below the formula. When every encounter annihilates, the crowded start does little harm to the final number.

Real annihilation needs opposite Burgers vectors, and these may be unevenly distributed. Suppose two opposite signs are assigned at random. A square of side $h$ initially holds $N=\rho_0h^2$ lines, and its excess of one sign is typically $\sqrt N$. Per area this is

$$\frac{\sqrt{\rho_0h^2}}{h^2}=\frac{\sqrt{\rho_0}}{h}
=\frac{10^5}{5\times10^{-4}}\ \text{cm}^{-2}=2\times10^8\ \text{cm}^{-2}.$$

I chose the side $h$ because a 45° line moves sideways by about that much during growth. The result is an order of magnitude, not a lower bound, since lines also cross the edges of the square. But it is as large as the answer itself, so the effect cannot be dismissed.

I therefore repeated the simulation with equal numbers of two signs, placed at random, with annihilation between opposite signs alone. Now $f=1/2$, and I enlarged $r$ to 79 nm to hold $K$ at 100 nm. The final density was $(2.46\pm0.08)\times10^8$ cm⁻², 25% above the formula. With only four perpendicular directions of motion, and $r=83$ nm to keep the same $K$, it was $(2.77\pm0.07)\times10^8$ cm⁻², 41% above. Three runs per case fix these numbers poorly, and both came out high: with ten runs per case and exact contact times the excesses settle near 16% and 32%, and a square of side 32 µm leaves the first at about 15%. For random directions the excess comes from sign imbalance. It disappears if, at the same $r=79$ nm, each pair reacts with probability 1/2 regardless of sign (2% below the formula), or if the signs are balanced locally (8% below). With four directions, an excess of about 11% appears even without signs. Because the imbalance scales as $\sqrt{\rho_0}/h$, randomly signed lines do remember their initial density: at fixed $K$ the excess vanishes for a tenfold smaller $\rho_0$ and reaches about 50% for a fivefold larger one.

**Compared with a real film**

The numbers are in the rough regime of GaAs grown on Si(001), where the mismatch is about 4% and a dense dislocation population forms near the interface. A thickness of 5 µm is on the high side for this pair, because thermal stress can crack thick films. Real GaAs also has more than two Burgers vectors, and two lines can fuse into one instead of vanishing. Fusion removes one line per reaction, so it enters $K$ with half the weight of annihilation. If positions are uncorrelated and $g$ is fixed, constant fractions of encounters leading to each reaction keep the law quadratic.

The calculated density is also that at growth temperature. GaAs contracts more than Si on cooling, and the resulting strain can make the threading lines glide and meet again. Cooling lowers the mismatch, so this glide shortens the misfit segments left during growth. To size the effect, let each line glide a distance $ds$ and shorten its misfit segment by that length. Per area the removed length is $\rho\,ds$, shared between two perpendicular in-plane directions. With in-plane edge component $b$ of the Burgers vector, the strain relaxed in each direction is

$$d\varepsilon=\frac b2\,\rho\,ds .$$

If the same $K$ applies per glide distance, $d\rho=-K\rho^2\,ds$. Eliminating $\rho\,ds=2\,d\varepsilon/b$ gives

$$\frac{d\rho}{\rho}=-\frac{2K}{b}\,d\varepsilon
\quad\Longrightarrow\quad
\rho_{\text{cooled}}=\rho\,e^{-2K\varepsilon/b}.$$

Take a rough expansion difference of $3\times10^{-6}$ K⁻¹, a rough interval of 250 K in which lines still move, and $b\approx0.2$ nm. Then $\varepsilon=7.5\times10^{-4}$, the exponent is

$$\frac{2K\varepsilon}{b}=\frac{2\times100\times7.5\times10^{-4}}{0.2}=0.75,$$

and the density falls by a factor 0.47, to about $0.9\times10^8$ cm⁻². This assumes that existing lines relax all of that strain, which takes a glide of nearly 6 µm for each line that survives. It also assumes glide directions unrelated to the earlier sideways motion: lines that exactly retraced their paths would only repeat positions at which they had not met, and their density would not fall. The factor also assumes uncorrelated survivors; for the randomly signed lines above, which are partly sorted by sign, it is nearer 0.53 to 0.59, starting from their higher density. Obstacles would reduce the glide, and newly created dislocations would add to the density.

For the given $K$ and $\rho_0$, then, the corrections sized here run from about 15 to 30 per cent upward to about a factor of two downward. The exercise's $2\times10^8$ cm⁻² follows from the quadratic law; for a real film it is an estimate of magnitude, and the uncertainty in $K$ comes on top. The numerical output below lists the values from the formulas and the three-run simulations.

## Computed values

```
initial density: 1.000e+10 cm^-2
annihilation length K: 100.0 nm
film thickness: 5.0 um
K rho0 h: 50.00
reduction factor: 51.00
density at 0.1 um, integrated: 5.000e+09 cm^-2
density at 0.5 um, integrated: 1.667e+09 cm^-2
density at 1.0 um, integrated: 9.091e+08 cm^-2
density at 2.5 um, integrated: 3.846e+08 cm^-2
density at 5.0 um, integrated: 1.961e+08 cm^-2
final density, closed form: 1.961e+08 cm^-2
limit 1/(K h): 2.000e+08 cm^-2
limit above closed form: 2.00 %
final density if rho0 is 10 times smaller: 1.667e+08 cm^-2
final density if rho0 is 10 times larger: 1.996e+08 cm^-2
final density if K is halved: 3.846e+08 cm^-2
final density if K is doubled: 9.901e+07 cm^-2
target density: 1.000e+07 cm^-2
thickness needed for target: 99.9 um
initial mean spacing: 100 nm
final mean spacing: 714 nm
mean relative slope, random azimuths: 1.2732
mean relative slope, four azimuths: 1.2071
simulated surface side: 16 um
runs per simulated case: 3
capture radius, all pairs react: 39.3 nm
simulated density at 2.5 um, all react: 3.674e+08 cm^-2
simulated density at 5 um, all react: 1.922e+08 cm^-2
  standard error: 4.350e+06 cm^-2
capture radius, signed, random azimuths: 78.5 nm
simulated density at 5 um, signed: 2.458e+08 cm^-2
  standard error: 8.394e+06 cm^-2
  ratio to closed form: 1.25
capture radius, signed, four azimuths: 82.8 nm
simulated density at 5 um, signed, four azimuths: 2.768e+08 cm^-2
  standard error: 7.498e+06 cm^-2
  ratio to closed form: 1.41
random sign excess sqrt(rho0)/h: 2.000e+08 cm^-2
rough expansion difference: 3.0e-06 1/K
rough mobile cooling interval: 250 K
rough in-plane edge component b: 0.2 nm
thermal strain in that interval: 7.50e-04
glide distance for full relaxation: 5.70 um
density factor from cooling glide: 0.472
density after cooling glide: 9.262e+07 cm^-2
```
